# Displaced-Atom Depth Profiles from Channelling Spectra by Inward Marching: verification in Python

```python
# RESULT UNDER TEST: the displaced fraction n(x) follows from backscattering
# spectra by marching inward through
#     d(nu)/dx = N * (1 - R/G(nu)),   n = 1 - R/G(nu),   nu(0) = 0
# R  = (1-chi)/(1-chi_virgin), chi = aligned/random yield at depth x
# nu = displaced atoms per area above depth x (nm^-2), N = atomic density (nm^-3)
# G  = part of the channelled beam still within the critical angle psi after nu
# D  = Z1 Z2 e^2/(4 pi eps0 E) (nm), b = impact parameter (nm)
# Lengths in nm, energies in eV, angles in rad.
import numpy as np
from scipy import constants as sc
from scipy.special import j0, j1, k1, erf, ndtr
from scipy.integrate import simpson, solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

rng = np.random.default_rng(12345)

# ---------------- inputs ----------------
Z1, Z2 = 2, 14
M1 = sc.physical_constants['alpha particle mass in u'][0]
M2 = 28.0855
E0 = 2.0e6
lattice = 0.5431
N = 8 / lattice**3
row_spacing = lattice                     # <100> rows
angle = np.radians(170.0)
S0, p_stop = 250.0, 0.38                  # S(E) = S0 (E0/E)^p, rough typical
channel_width = 5.0e3
detector_std = 15.0e3 / (2 * np.sqrt(2 * np.log(2)))
surface_counts = 5000.0
divergence = 0.5e-3                       # std per axis
chi_surface, virgin_rate = 0.035, 5.0e-5
peak, centre, width = 0.70, 250.0, 70.0
depth_end, tail_start = 600.0, 500.0

e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
D = Z1 * Z2 * e2 / E0
psi1 = np.sqrt(2 * D / row_spacing)
bohr = sc.physical_constants['Bohr radius'][0] * 1e9
a_tf = (9 * np.pi**2 / 128)**(1 / 3) * bohr / Z2**(1 / 3)
alpha = np.array([0.10, 0.55, 0.35])
beta = np.array([6.0, 1.2, 0.3])
b_max = 0.08


def true_n(x):
    return peak * np.exp(-0.5 * ((x - centre) / width)**2)


def true_nu(x):
    r2 = np.sqrt(2) * width
    return N * peak * width * np.sqrt(np.pi / 2) * (
        erf((x - centre) / r2) + erf(centre / r2))


# ---------------- one collision ----------------
def screening(b):
    t = np.multiply.outer(np.asarray(b, float), beta / a_tf)
    return (alpha * t * k1(t)).sum(axis=-1)


def kick_angle(b):
    return D * screening(b) / b


b_crit = brentq(lambda b: kick_angle(b) - psi1, 1e-4, 0.02)
sigma_single = np.pi * b_crit**2


def motion(t, y):
    r = np.hypot(y[0], y[1])
    f = D / 2 * np.sum(alpha * np.exp(-beta * r / a_tf)
                       * (1 / r**2 + beta / (a_tf * r)))
    return [y[2], y[3], f * y[0] / r, f * y[1] / r]


path = solve_ivp(motion, (0, 1.0), [-0.5, b_crit, 1.0, 0.0], method='DOP853',
                 rtol=1e-9, atol=1e-12, max_step=2e-3)
traj_angle = np.arctan2(path.y[3, -1], path.y[2, -1])
assert abs(traj_angle / psi1 - 1) < 0.01

# ---------------- survival G by plural scattering ----------------
k = np.linspace(0, 7 / divergence, 2401)


def omega_table(b_top):
    lnb = np.linspace(np.log(1e-5), np.log(b_top), 4000)
    b = np.exp(lnb)
    th = kick_angle(b)
    wt = 2 * np.pi * b**2 * (lnb[1] - lnb[0])
    wt[0] /= 2
    wt[-1] /= 2
    return np.array([np.dot(wt, 1 - j0(kk * th)) for kk in k])


omega = omega_table(b_max)


def survival(psi, nu, om=omega):
    nu = np.atleast_1d(nu)[:, None]
    f = psi * j1(psi * k) * np.exp(-0.5 * (divergence * k)**2 - nu * om)
    return simpson(f, x=k, axis=1)


nu_grid = np.linspace(0, 14000, 141)


def make_G(psi):
    return CubicSpline(nu_grid, survival(psi, nu_grid))


G = make_G(psi1)
nu_total = float(true_nu(700.0))
start = survival(psi1, [0.0, 50.0])
slope = (start[0] - start[1]) / 50.0
assert abs(start[0] - 1) < 1e-4
assert abs(slope / sigma_single - 1) < 0.05
wide = survival(psi1, nu_total, omega_table(2 * b_max))[0]
assert abs(wide - G(nu_total)) < 0.004      # impact-parameter cut is harmless

# ---------------- Monte Carlo, kick by kick ----------------
ions, steps = 100000, 40
nu_mc = np.linspace(0, nu_total, steps + 1)
b_tab = np.linspace(0, b_max, 2001)
s_tab = np.concatenate(([1.0], screening(b_tab[1:])))
beam = rng.normal(0, divergence, (2, ions))
r_in = np.sqrt((1 - rng.random(ions)) / (np.pi * N * row_spacing))
entry = psi1 * np.sqrt(0.5 * np.log(1 + 3 * a_tf**2 / r_in**2))
az0 = 2 * np.pi * rng.random(ions)
beam_entry = beam + entry * np.array([np.cos(az0), np.sin(az0)])
alive = np.hypot(*beam_entry) < psi1
alive_start = alive.sum()
kick = np.zeros((2, ions))
T_mc = [np.mean(np.hypot(*beam) < psi1)]
T_harsh = [1.0]
for _ in range(steps):
    hits = rng.poisson(nu_mc[1] * np.pi * b_max**2, ions)
    who = np.repeat(np.arange(ions), hits)
    b = b_max * np.sqrt(1 - rng.random(who.size))
    th = D * np.interp(b, b_tab, s_tab) / b
    az = 2 * np.pi * rng.random(who.size)
    kick[0] += np.bincount(who, th * np.cos(az), minlength=ions)
    kick[1] += np.bincount(who, th * np.sin(az), minlength=ions)
    T_mc.append(np.mean(np.hypot(*(beam + kick)) < psi1))
    alive &= np.hypot(*(beam_entry + kick)) < psi1
    T_harsh.append(alive.sum() / alive_start)
T_mc, T_harsh = np.array(T_mc), np.array(T_harsh)
mc_gap = np.max(np.abs(T_mc - G(nu_mc)))
assert mc_gap < 0.006                       # over four standard errors


# ---------------- the marching algorithm ----------------
def march(R, edges, G_func, nu0=0.0, lagged=False):
    nu, n_out, nu_out = nu0, [], [nu0]
    for Ri, h in zip(R, np.diff(edges)):
        new, mid = nu, nu
        if not lagged:                      # update dechannelling first
            for _ in range(60):
                mid = 0.5 * (nu + new)
                trial = nu + N * h * (1 - Ri / float(G_func(mid)))
                done = abs(trial - new) < 1e-9
                new = trial
                if done:
                    break
            else:
                raise RuntimeError('slab iteration did not converge')
            mid = 0.5 * (nu + new)
        n_i = 1 - Ri / float(G_func(mid))   # then separate direct scattering
        nu = nu + N * h * n_i
        n_out.append(n_i)
        nu_out.append(nu)
    return np.array(n_out), np.array(nu_out)


gl_x, gl_w = np.polynomial.legendre.leggauss(8)


def slab_means(func, edges):
    mid = 0.5 * (edges[1:] + edges[:-1])
    half = 0.5 * np.diff(edges)
    return func(mid[:, None] + half[:, None] * gl_x) @ gl_w / 2


def ideal_R(x):
    return (1 - true_n(x)) * G(true_nu(x))


def step_error(h, lagged):
    edges = np.arange(0, depth_end + h / 2, h)
    _, nu = march(slab_means(ideal_R, edges), edges, G, lagged=lagged)
    stride = int(round(20 / h))
    return np.max(np.abs(nu - true_nu(edges))[::stride])


err_mid = [step_error(h, False) for h in (20.0, 10.0)]
err_lag = [step_error(h, True) for h in (20.0, 10.0)]
order_mid = np.log2(err_mid[0] / err_mid[1])
order_lag = np.log2(err_lag[0] / err_lag[1])
assert 1.7 < order_mid < 2.3 and 0.7 < order_lag < 1.3

# closed solution when survival is a pure exponential
mu = N * sigma_single
X = 400.0
integral = quad(lambda x: np.exp(-mu * (X - x)) * (1 - true_n(x))
                * np.exp(-sigma_single * true_nu(x)), 0, X, epsabs=1e-11)[0]
assert abs(np.exp(-mu * X) + mu * integral
           - np.exp(-sigma_single * true_nu(X))) < 1e-8

# a starting error must decay inward at the predicted rate
grid10 = np.arange(0, depth_end + 5, 10.0)
R10 = slab_means(ideal_R, grid10)
damp_seen = (march(R10, grid10, G, nu0=5.0)[1][-1]
             - march(R10, grid10, G)[1][-1]) / 5.0
dG = G.derivative()
damp_theory = np.exp(quad(lambda x: N * (1 - true_n(x)) * dG(true_nu(x))
                          / G(true_nu(x)), 0, depth_end, limit=200)[0])
assert abs(damp_seen / damp_theory - 1) < 0.02

# ---------------- energy and depth ----------------
K = ((np.sqrt(M2**2 - (M1 * np.sin(angle))**2) + M1 * np.cos(angle))
     / (M1 + M2))**2
recoil = M1 / M2 * (1 + K - 2 * np.sqrt(K) * np.cos(angle))
assert abs(K + recoil - 1) < 1e-12          # energy and momentum conserved
q = 1 + p_stop
out = 1 / abs(np.cos(angle))


def energy_in(x):
    return (E0**q - q * S0 * E0**p_stop * x)**(1 / q)


def energy_out(x):
    return ((K * energy_in(x))**q - q * S0 * E0**p_stop * x * out)**(1 / q)


def loss(x, E):
    return -S0 * (E0 / E)**p_stop


leg1 = solve_ivp(loss, (0, 300), [E0], rtol=1e-10).y[0, -1]
leg2 = solve_ivp(loss, (0, 300 * out), [K * leg1], rtol=1e-10).y[0, -1]
assert abs(leg2 - energy_out(300.0)) < 1.0
loss_factor = K * S0 + out * S0 * K**(-p_stop)

# ---------------- synthetic spectra ----------------
dx = 0.25
x = np.arange(dx / 2, 700, dx)
E_det = energy_out(x)
channels = int((energy_out(0.0) - energy_out(depth_end)) // channel_width)
E_edges = energy_out(0.0) - channel_width * np.arange(channels + 1)
x_edges = np.array([brentq(lambda t: energy_out(t) - Ee, -1.0, 650.0)
                    for Ee in E_edges])
x_mid = 0.5 * (x_edges[1:] + x_edges[:-1])
chi_V_true = 1 - (1 - chi_surface) * np.exp(-virgin_rate * x)
random_part = 1 - (1 - chi_V_true) * np.interp(true_nu(x), nu_mc, T_mc)
chi_true = random_part + (1 - random_part) * true_n(x)
per_nm = surface_counts * loss_factor / channel_width


def spectrum(ratio, std):
    c = ndtr((E_edges[:, None] - E_det) / std)
    return (c[:-1] - c[1:]) @ (per_nm * dx * (E0 / energy_in(x))**2 * ratio)


mean_random = spectrum(np.ones_like(x), detector_std)
mean_aligned = spectrum(chi_true, detector_std)
mean_virgin = spectrum(chi_V_true, detector_std)
random_c = rng.poisson(mean_random)
aligned_c = rng.poisson(mean_aligned)
virgin_c = rng.poisson(mean_virgin)
fit = np.polyfit(x_mid, -np.log(1 - virgin_c / random_c), 1)
open_virgin = np.exp(-np.polyval(fit, x_mid))          # 1 - chi_virgin


def reduce(aligned, random):
    return (1 - aligned / random) / open_virgin


# ---------------- recovery ----------------
h_slab = np.diff(x_edges)
n_true = np.diff(true_nu(x_edges)) / (N * h_slab)
area_true = np.sum(n_true * h_slab)
tail = x_mid > tail_start
R = reduce(aligned_c, random_c)
n_rec, nu_rec = march(R, x_edges, G)
n_naive = 1 - R
n_single, _ = march(R, x_edges, lambda v: np.exp(-sigma_single * v))


def area_error(n, h=h_slab, ref=area_true):
    return 100 * (np.sum(n * h) / ref - 1)


rms = np.sqrt(np.mean((n_rec - n_true)**2))
assert rms < 0.03
assert abs(area_error(n_rec)) < 4
assert abs(n_rec[tail].mean()) < 0.015
assert n_naive[tail].mean() > 0.05 and n_single[tail].mean() > 0.03


def calibrate(R_data, edges):
    deep = 0.5 * (edges[1:] + edges[:-1]) > tail_start
    return brentq(lambda s: march(R_data, edges, make_G(s * psi1))[0][deep].mean(),
                  0.5, 1.6, xtol=1e-4)


scale_noisy = calibrate(R, x_edges)
assert abs(scale_noisy - 1) < 0.15

# counting noise: ensemble against the local formula
runs = np.array([march(reduce(rng.poisson(mean_aligned), rng.poisson(mean_random)),
                       x_edges, G)[0] for _ in range(200)])
ip = int(np.argmin(np.abs(x_mid - centre)))
chi_p = mean_aligned[ip] / mean_random[ip]
noise_formula = (np.sqrt(chi_p * (1 + chi_p) / mean_random[ip])
                 / (open_virgin[ip] * G(true_nu(x_mid[ip]))))
noise_seen = runs[:, ip].std(ddof=1)
assert abs(noise_seen / noise_formula - 1) < 0.25
area_noise = 100 * (runs @ h_slab).std(ddof=1) / area_true

# peak loss is due to detector resolution
blurred = march(reduce(mean_aligned, mean_random), x_edges, G)[0][ip]
sharp = march(reduce(spectrum(chi_true, 500.0),
                     spectrum(np.ones_like(x), 500.0)), x_edges, G)[0][ip]
assert abs(sharp - n_true[ip]) < 0.5 * abs(blurred - n_true[ip])

# ---------------- neglected effects ----------------
area10 = true_nu(depth_end) / N
R_h = slab_means(lambda t: (1 - true_n(t))
                 * np.interp(true_nu(t), nu_mc, T_harsh), grid10)
harsh_plain = area_error(march(R_h, grid10, G)[0], 10.0, area10)
scale_h = calibrate(R_h, grid10)
harsh_cal = area_error(march(R_h, grid10, make_G(scale_h * psi1))[0], 10.0, area10)
assert abs(harsh_cal) < abs(harsh_plain)
flux = 1.2
R_f = slab_means(lambda t: (1 - flux * true_n(t)) * G(true_nu(t)), grid10)
flux_error = area_error(march(R_f, grid10, G)[0], 10.0, area10)
E_peak = energy_in(centre)
# kicks scale as 1/E and psi as E^-1/2: same as psi*sqrt(E/E0) at fixed kicks
G_slow = survival(psi1 * np.sqrt(E_peak / E0), nu_total)[0]
depth_shift = K * 0.2 * S0 * centre / loss_factor
straggle = np.sqrt(4 * np.pi * Z1**2 * Z2 * e2**2 * N * centre * (K**2 + out))

# ---------------- output ----------------
print(f"Atomic density N = {N:.2f} nm^-3; beam energy = {E0/1e6:.2f} MeV")
print(f"Collision length D = {D:.4e} nm; screening length = {a_tf:.5f} nm")
print(f"Critical angle psi = {psi1*1e3:.3f} mrad = {np.degrees(psi1):.3f} deg")
print(f"Beam divergence per axis = {divergence*1e3:.2f} mrad")
print(f"Critical impact parameter = {b_crit:.5f} nm")
print(f"Trajectory angle / impulse angle there = {traj_angle/psi1:.5f}")
print(f"Single-scattering sigma_D = {sigma_single:.4e} nm^2")
print(f"Initial slope of -G / sigma_D = {slope/sigma_single:.4f}")
print(f"Displaced atoms in profile = {nu_total:.0f} nm^-2 = {nu_total*1e14:.3e} cm^-2")
for j in (10, 20, 30, 40):
    print(f"nu = {nu_mc[j]:.0f} nm^-2: G = {G(nu_mc[j]):.4f}, Monte Carlo = "
          f"{T_mc[j]:.4f}, exp(-sigma nu) = {np.exp(-sigma_single*nu_mc[j]):.4f}")
print(f"Largest gap G to Monte Carlo = {mc_gap:.4f} ({ions} ions)")
print(f"Order in slab width: updated first = {order_mid:.2f}, old G = {order_lag:.2f}")
print(f"Max nu error, 10 nm slabs: updated = {err_mid[1]:.3f}, old G = {err_lag[1]:.3f} nm^-2")
print(f"Starting error left at 600 nm: marched = {damp_seen:.4f}, formula = {damp_theory:.4f}")
print(f"Kinematic factor K = {K:.4f}; surface edge = {energy_out(0.0)/1e3:.1f} keV")
print(f"Stopping at 2 MeV = {S0:.0f} eV/nm, exponent = {p_stop:.2f}")
print(f"Loss factor = {loss_factor:.1f} eV/nm; channel = {channel_width/1e3:.1f} keV"
      f" = {channel_width/loss_factor:.2f} nm")
print(f"Detector std = {detector_std/1e3:.2f} keV = {detector_std/loss_factor:.1f} nm; slabs = {channels}")
print(f"Virgin fit: surface chi = {1-np.exp(-fit[1]):.4f}, rate = {fit[0]:.2e} nm^-1")
print("depth nm | random | aligned | R | G | n found | n true")
for t in (50, 150, 200, 250, 300, 350, 450, 550):
    i = int(np.argmin(np.abs(x_mid - t)))
    g = float(G(0.5 * (nu_rec[i] + nu_rec[i + 1])))
    print(f"{x_mid[i]:.1f} | {random_c[i]} | {aligned_c[i]} | {R[i]:.4f} | {g:.4f}"
          f" | {n_rec[i]:.4f} | {n_true[i]:.4f}")
print(f"RMS error of n = {rms:.4f}; true area = {area_true:.2f} nm")
print(f"Area found = {np.sum(n_rec*h_slab):.2f} nm")
for name, prof in (("full G", n_rec), ("single scattering", n_single),
                   ("no dechannelling", n_naive)):
    print(f"{name}: area error = {area_error(prof):.2f} %, "
          f"mean n beyond 500 nm = {prof[tail].mean():.4f}")
print(f"Calibrated psi / true psi from noisy data = {scale_noisy:.3f}")
print(f"Noise of n at peak: ensemble = {noise_seen:.4f}, formula = {noise_formula:.4f}")
print(f"Counting noise of area = {area_noise:.2f} %")
print(f"Peak slab without noise: true = {n_true[ip]:.4f}, blurred = {blurred:.4f}, sharp = {sharp:.4f}")
print(f"Entrance energy and no return: survival = {T_harsh[-1]:.4f}")
print(f"  area error = {harsh_plain:.2f} %; calibrated = {harsh_cal:.2f} % at psi scale {scale_h:.3f}")
print(f"Flux factor {flux:.1f} on direct backscattering only, dechannelling unchanged: area error = {flux_error:.2f} %")
print(f"Energy at 250 nm = {E_peak/1e6:.4f} MeV: final G = {G_slow:.4f} instead of {G(nu_total):.4f}")
print(f"20 % lower channelled stopping: depth shift at 250 nm = {depth_shift:.1f} nm")
print(f"Bohr straggling std from 250 nm = {straggle/1e3:.2f} keV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Atomic density N = 49.94 nm^-3; beam energy = 2.00 MeV
Collision length D = 2.0160e-05 nm; screening length = 0.01944 nm
Critical angle psi = 8.616 mrad = 0.494 deg
Beam divergence per axis = 0.50 mrad
Critical impact parameter = 0.00224 nm
Trajectory angle / impulse angle there = 0.99940
Single-scattering sigma_D = 1.5826e-05 nm^2
Initial slope of -G / sigma_D = 1.0169
Displaced atoms in profile = 6133 nm^-2 = 6.133e+17 cm^-2
nu = 1533 nm^-2: G = 0.9718, Monte Carlo = 0.9717, exp(-sigma nu) = 0.9760
nu = 3066 nm^-2: G = 0.9360, Monte Carlo = 0.9369, exp(-sigma nu) = 0.9526
nu = 4600 nm^-2: G = 0.8931, Monte Carlo = 0.8938, exp(-sigma nu) = 0.9298
nu = 6133 nm^-2: G = 0.8451, Monte Carlo = 0.8458, exp(-sigma nu) = 0.9075
Largest gap G to Monte Carlo = 0.0009 (100000 ions)
Order in slab width: updated first = 2.00, old G = 1.02
Max nu error, 10 nm slabs: updated = 0.249, old G = 17.789 nm^-2
Starting error left at 600 nm: marched = 0.4938, formula = 0.4939
Kinematic factor K = 0.5658; surface edge = 1131.6 keV
Stopping at 2 MeV = 250 eV/nm, exponent = 0.38
Loss factor = 456.6 eV/nm; channel = 5.0 keV = 10.95 nm
Detector std = 6.37 keV = 13.9 nm; slabs = 57
Virgin fit: surface chi = 0.0366, rate = 4.64e-05 nm^-1
depth nm | random | aligned | R | G | n found | n true
49.1 | 4973 | 237 | 0.9908 | 0.9998 | 0.0090 | 0.0115
146.1 | 4963 | 1406 | 0.7490 | 0.9925 | 0.2454 | 0.2330
199.4 | 5084 | 2875 | 0.4552 | 0.9733 | 0.5323 | 0.5386
252.1 | 5105 | 3715 | 0.2860 | 0.9344 | 0.6940 | 0.6990
304.4 | 5010 | 3042 | 0.4135 | 0.8892 | 0.5349 | 0.5174
345.8 | 5139 | 2067 | 0.6305 | 0.8640 | 0.2702 | 0.2744
448.0 | 5230 | 1159 | 0.8250 | 0.8468 | 0.0259 | 0.0129
548.2 | 5236 | 1081 | 0.8449 | 0.8462 | 0.0015 | 0.0001
RMS error of n = 0.0117; true area = 122.80 nm
Area found = 122.22 nm
full G: area error = -0.48 %, mean n beyond 500 nm = 0.0002
single scattering: area error = 12.71 %, mean n beyond 500 nm = 0.0582
no dechannelling: area error = 33.91 %, mean n beyond 500 nm = 0.1541
Calibrated psi / true psi from noisy data = 0.999
Noise of n at peak: ensemble = 0.0173, formula = 0.0175
Counting noise of area = 0.47 %
Peak slab without noise: true = 0.6990, blurred = 0.6864, sharp = 0.6986
Entrance energy and no return: survival = 0.7360
  area error = 23.44 %; calibrated = 0.15 % at psi scale 0.767
Flux factor 1.2 on direct backscattering only, dechannelling unchanged: area error = 11.67 %
Energy at 250 nm = 1.9371 MeV: final G = 0.8397 instead of 0.8451
20 % lower channelled stopping: depth shift at 250 nm = 15.5 nm
Bohr straggling std from 250 nm = 4.93 keV
ALL CHECKS PASSED
```
